# Band Pairing on a Zone Face from Time Reversal and a Screw: a program that tests the result

```python
"""
Result under test: for Theta = (time reversal T) x (twofold screw S),
S: (x,y,z) -> (-x,-y,z+c/2), Theta^2 = exp(-i kz c) on Bloch states with and
without spin. On kz = pi/c this is -1, so all levels there are paired.
The pairs split linearly in q = kz - pi/c, with splitting 2|v||q|, unless
spin and inversion together already pair the bands everywhere.
Model: Gaussian wells -V0 exp(-r^2/w^2) plus lam * sigma.(grad V x k),
diagonalized in plane waves K = k + G. Energies in eV, lengths in angstrom.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20      # hbar^2/2m, eV A^2
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
LAM_FREE = (sc.hbar / (2 * sc.m_e * sc.c))**2 * 1e20
a, b, c, gamma = 4.0, 4.5, 5.0, np.radians(100.0)
width, depth_a, depth_b, lam = 1.0, 30.0, 18.0, 0.05
CELL = np.array([[a, 0, 0],
                 [b * np.cos(gamma), b * np.sin(gamma), 0],
                 [0, 0, c]])
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
PLANE_BOX = (range(-2, 3), range(-2, 3), range(-3, 3))
ZERO_BOX = (range(-2, 3), range(-2, 3), range(-3, 4))
BIG_BOX = (range(-3, 4), range(-3, 4), range(-4, 4))


def wells(z_b, displacement=0.0):
    """Two screw orbits; z_b is the height of orbit B in units of c."""
    sites = []
    for depth, frac in ((depth_a, (0.15, 0.10, 0.0)),
                        (depth_b, (0.35, -0.30, z_b))):
        r = np.array(frac) @ CELL
        image = np.array([-r[0], -r[1], r[2] + c / 2])
        sites += [[depth, r], [depth, image]]
    sites[1][1] = sites[1][1] + np.array([displacement, 0, 0])
    return sites


def hamiltonian(k, sites, box=PLANE_BOX, so=None, zeeman=(0, 0, 0), cell=CELL):
    """Spinless matrix if so is None, otherwise spinful with coupling so."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    n = np.array(list(product(*box)))
    K = k + n @ recip
    dG = (n[:, None] - n[None]) @ recip
    gauss = np.exp(-np.sum(dG**2, axis=-1) * width**2 / 4)
    gauss = gauss * np.pi**1.5 * width**3 / abs(np.linalg.det(cell))
    V = sum(-d * gauss * np.exp(-1j * (dG @ r)) for d, r in sites)
    h = V + np.diag(KIN * np.sum(K**2, axis=1))
    if so is None:
        return h
    cross = np.cross(K[:, None], K[None])
    H = np.kron(h, np.eye(2))
    for i in range(3):
        H = H + np.kron(1j * so * V * cross[..., i], SIG[i])
        H = H + zeeman[i] * np.kron(np.eye(len(n)), SIG[i])
    return H


def levels(*args, **kwargs):
    return np.linalg.eigvalsh(hamiltonian(*args, **kwargs))


def kpoint(f1, f2, kz_c_over_pi):
    recip = 2 * np.pi * np.linalg.inv(CELL).T
    return f1 * recip[0] + f2 * recip[1] + np.array([0, 0, kz_c_over_pi * np.pi / c])


rng = np.random.default_rng(7)
F1, F2 = 0.37, 0.21
k_plane = kpoint(F1, F2, 1.0)
polar, centric = wells(0.15), wells(0.0)
print(f"hbar^2/2m = {KIN:.5f} eV A^2")
print(f"cell a, b, c = {a}, {b}, {c} A; gamma = {np.degrees(gamma):.0f} deg")
print(f"well depths A, B = {depth_a}, {depth_b} eV; width w = {width} A")
print("orbit A at fractions (0.15, 0.10, 0); B at (0.35, -0.30, 0.15)")
print(f"model lambda = {lam} A^2; free-electron value = {LAM_FREE:.3e} A^2")
print(f"in-plane k = {F1} b1 + {F2} b2; pi/c = {np.pi / c:.5f} 1/A")

# Theta applied twice, pointwise, to random Bloch functions
one = np.eye(1)
spin_screw, spin_T = expm(-0.5j * np.pi * SIG[2]), 1j * SIG[1]
recip0 = 2 * np.pi * np.linalg.inv(CELL).T
for name, U_S, U_T in (("spinless", one, one), ("spinful", spin_screw, spin_T)):
    def theta(f):
        def g(r):
            back = np.array([-r[0], -r[1], r[2] - c / 2])
            return U_T @ np.conj(U_S @ f(back))
        return g
    t2 = (U_T @ np.conj(U_T))[0, 0].real
    rot2 = (U_S @ U_S)[0, 0].real
    factors = []
    for phase in (0.0, 1.1, np.pi):
        k = kpoint(F1, F2, phase / np.pi)
        Ks = k + rng.integers(-2, 3, (6, 3)) @ recip0
        amp = rng.normal(size=(len(U_S), 6)) + 1j * rng.normal(size=(len(U_S), 6))

        def bloch(r):
            return amp @ np.exp(1j * (Ks @ r))
        r = rng.uniform(-3, 3, 3)
        before, after = bloch(r), theta(theta(bloch))(r)
        assert np.allclose(after, np.exp(-1j * phase) * before, atol=1e-10)
        factors.append(np.vdot(before, after) / np.vdot(before, before))
    print(f"{name}: T^2 = {t2:+.0f}, R(2pi) = {rot2:+.0f}, Theta^2 at "
          f"kz=0: {factors[0].real:+.6f}, at pi/c: {factors[2].real:+.6f}")

# every level on the plane is paired, at random in-plane momenta
worst = {None: 0.0, lam: 0.0}
for f1, f2 in rng.uniform(-0.5, 0.5, (10, 2)):
    for so in worst:
        e = levels(kpoint(f1, f2, 1.0), polar, so=so)
        worst[so] = max(worst[so], np.max(e[1::2] - e[::2]))
assert max(worst.values()) < 1e-9
print(f"largest pair splitting, 10 random k on plane: spinless "
      f"{worst[None]:.1e} eV, spinful {worst[lam]:.1e} eV")

# partner state, and linear splitting from the projected derivative
n = np.array(list(product(*PLANE_BOX)))
lookup = {tuple(v): i for i, v in enumerate(n)}
orbital = np.zeros((len(n), len(n)), complex)
for i, v in enumerate(n):
    Kz = (2 * v[2] + 1) * np.pi / c
    orbital[lookup[(v[0], v[1], -v[2] - 1)], i] = np.exp(0.5j * Kz * c)
zhat, step, tiny = np.array([0, 0, 1.0]), 1e-2, 1e-5


def projected_slopes(sites, so):
    vec = np.linalg.eigh(hamiltonian(k_plane, sites, so=so))[1][:, :2]
    dH = (hamiltonian(k_plane + step * zhat, sites, so=so)
          - hamiltonian(k_plane - step * zhat, sites, so=so)) / (2 * step)
    return np.linalg.eigvalsh(vec.conj().T @ dH @ vec)


for name, so, spin in (("spinless", None, one),
                       ("spinful", lam, spin_T @ np.conj(spin_screw))):
    H = hamiltonian(k_plane, polar, so=so)
    e, vec = np.linalg.eigh(H)
    psi = vec[:, 0]
    partner = np.kron(orbital, spin) @ psi.conj()
    overlap = abs(np.vdot(psi, partner))
    residual = np.linalg.norm(H @ partner - e[0] * partner)
    assert overlap < 1e-10 and residual < 1e-9
    big = levels(k_plane, polar, box=BIG_BOX, so=so)
    shift = np.max(np.abs(big[:4] - e[:4]))
    assert shift < 0.05
    slopes = projected_slopes(polar, so)
    assert abs(slopes.sum()) < 1e-7 and slopes[1] > 1e-3
    near = levels(k_plane + tiny * zhat, polar, so=so)
    measured = (near[1] - near[0]) / (2 * tiny)
    assert abs(measured / slopes[1] - 1) < 1e-2
    print(f"{name} levels 1-4 on plane: "
          + ", ".join(f"{x:.5f}" for x in e[:4]) + " eV")
    print(f"  lowest doublet = {e[0] / HARTREE:.6f} hartree; "
          f"larger basis moves levels 1-4 by at most {shift:.1e} eV")
    print(f"  |<psi|Theta psi>| = {overlap:.1e}; residual = {residual:.1e} eV")
    print(f"  |v| projected = {slopes[1]:.5f}, from splitting = {measured:.5f} eV A")
    for x in (0.80, 0.90, 0.98, 1.00, 1.02):
        ex = levels(kpoint(F1, F2, x), polar, so=so)
        print(f"  kz = {x:.2f} pi/c: E2 - E1 = {abs(ex[1] - ex[0]):.6f} eV")

# controls: each removes or keeps one ingredient
def gap(e, i=0):
    return abs(e[i + 1] - e[i])


print("controls (E2 - E1 in eV unless stated):")
for name, so in (("spinless", None), ("spinful", lam)):
    g_zero = gap(levels(kpoint(F1, F2, 0.0), polar, box=ZERO_BOX, so=so))
    g_broken = gap(levels(k_plane, wells(0.15, 0.3), so=so))
    assert min(g_zero, g_broken) > 1e-5
    print(f"  {name}: kz = 0: {g_zero:.6f}; one well moved 0.3 A: {g_broken:.6f}")

body = np.array([CELL[0], CELL[1], CELL.sum(axis=0) / 2])
cube = (range(-3, 4),) * 3
g_body = gap(levels(k_plane, polar, box=cube, cell=body))
assert g_body > 1e-5
print(f"  body-centred lattice, spinless, kz = pi/c: {g_body:.6f}")

field = 0.3
e_x = levels(k_plane, polar, so=lam, zeeman=(field, 0, 0))
e_z = levels(k_plane, polar, so=lam, zeeman=(0, 0, field))
assert np.max(e_x[1::2] - e_x[::2]) < 1e-9 and gap(e_z) > 1e-5
print(f"  Zeeman term {field} eV: along x {gap(e_x):.1e}; along z {gap(e_z):.6f}")

e_free = levels(k_plane, polar, so=0.0)
assert e_free[3] - e_free[0] < 1e-9
print(f"  spinful, lambda = 0, on plane: E4 - E1 = {e_free[3] - e_free[0]:.1e}")

off = kpoint(F1, F2, 0.8)
c0_on, c0_off = levels(k_plane, centric), levels(off, centric)
c1_on, c1_off = levels(k_plane, centric, so=lam), levels(off, centric, so=lam)
assert gap(c0_on) < 1e-9 and gap(c0_off) > 1e-5
assert np.max(c1_off[1::2] - c1_off[::2]) < 1e-9
assert gap(c1_on) < 1e-9 and gap(c1_on, 1) > 1e-5
v_centric = np.max(np.abs(projected_slopes(centric, lam)))
assert v_centric < 1e-7
print("with inversion (orbit B at height 0):")
print(f"  spinless: on plane {gap(c0_on):.1e}; at 0.8 pi/c {gap(c0_off):.6f}")
print(f"  spinful: on plane {gap(c1_on):.1e}; at 0.8 pi/c {gap(c1_off):.1e}")
print(f"  spinful on plane: E3 - E2 = {gap(c1_on, 1):.6f} eV (not fourfold at this k)")
print(f"  spinful |v| = {v_centric:.1e} eV A")
print("verified")
```

It prints:

```
hbar^2/2m = 3.80998 eV A^2
cell a, b, c = 4.0, 4.5, 5.0 A; gamma = 100 deg
well depths A, B = 30.0, 18.0 eV; width w = 1.0 A
orbit A at fractions (0.15, 0.10, 0); B at (0.35, -0.30, 0.15)
model lambda = 0.05 A^2; free-electron value = 3.728e-06 A^2
in-plane k = 0.37 b1 + 0.21 b2; pi/c = 0.62832 1/A
spinless: T^2 = +1, R(2pi) = +1, Theta^2 at kz=0: +1.000000, at pi/c: -1.000000
spinful: T^2 = -1, R(2pi) = -1, Theta^2 at kz=0: +1.000000, at pi/c: -1.000000
largest pair splitting, 10 random k on plane: spinless 4.5e-13 eV, spinful 5.7e-13 eV
spinless levels 1-4 on plane: -6.74530, -6.74530, -1.73264, -1.73264 eV
  lowest doublet = -0.247885 hartree; larger basis moves levels 1-4 by at most 4.1e-02 eV
  |<psi|Theta psi>| = 8.9e-18; residual = 6.4e-14 eV
  |v| projected = 2.29067, from splitting = 2.29067 eV A
  kz = 0.80 pi/c: E2 - E1 = 0.563774 eV
  kz = 0.90 pi/c: E2 - E1 = 0.286351 eV
  kz = 0.98 pi/c: E2 - E1 = 0.057559 eV
  kz = 1.00 pi/c: E2 - E1 = 0.000000 eV
  kz = 1.02 pi/c: E2 - E1 = 0.057559 eV
spinful levels 1-4 on plane: -6.76085, -6.76085, -6.73873, -6.73873 eV
  lowest doublet = -0.248457 hartree; larger basis moves levels 1-4 by at most 4.1e-02 eV
  |<psi|Theta psi>| = 2.8e-17; residual = 1.3e-13 eV
  |v| projected = 1.20638, from splitting = 1.20638 eV A
  kz = 0.80 pi/c: E2 - E1 = 0.010482 eV
  kz = 0.90 pi/c: E2 - E1 = 0.011111 eV
  kz = 0.98 pi/c: E2 - E1 = 0.011000 eV
  kz = 1.00 pi/c: E2 - E1 = 0.000000 eV
  kz = 1.02 pi/c: E2 - E1 = 0.011000 eV
controls (E2 - E1 in eV unless stated):
  spinless: kz = 0: 1.725190; one well moved 0.3 A: 0.241999
  spinful: kz = 0: 0.005984; one well moved 0.3 A: 0.014179
  body-centred lattice, spinless, kz = pi/c: 4.513207
  Zeeman term 0.3 eV: along x 3.1e-13; along z 0.019941
  spinful, lambda = 0, on plane: E4 - E1 = 1.9e-13
with inversion (orbit B at height 0):
  spinless: on plane 4.6e-14; at 0.8 pi/c 0.535508
  spinful: on plane 8.9e-16; at 0.8 pi/c 3.7e-13
  spinful on plane: E3 - E2 = 0.012846 eV (not fourfold at this k)
  spinful |v| = 4.7e-12 eV A
verified
```
